# Nested Level Sets for Gap-Free Multilayer Etch Profiles

## Result

Number the layers of a stack from the deepest, 1, to the uppermost, $N$. Store one function per layer, $\phi_k(\mathbf r)$, negative inside the union of layers $1,\dots,k$ and non-negative outside it. The last function, $S=\phi_N$, describes the surface facing the gas. Their values must be ordered at every point, which can be arranged without changing the sign at any point (on a grid, an interpolated interface can still shift within its cell) by replacing $\phi_k$ with $\max(\phi_k,\phi_{k+1})$ from the top down:

$$\phi_1\ge\phi_2\ge\dots\ge\phi_N=S. \tag{1}$$

Let $C$ be the surface function proposed by any transport or etch model for the end of a time step. The update is

$$S'=\begin{cases}\max(S,C)&\text{etching}\\ \min(S,C)&\text{deposition}\end{cases}\qquad \phi_k'=\max(\phi_k,S'),\quad k<N. \tag{2}$$

After (2), each point belongs to one layer or to the gas, with neither gaps nor overlaps, for any shape of surface, overhangs included. This concerns bookkeeping. It does not make the motion accurate: that depends on $C$, and in particular on the rate assigned where the surface passes from one material to the next. A rate rule is derived below, with its limits.

## Why the ordering leaves no gaps

Set $\phi_0=+\infty$ and define layer $k$ as the set where $\phi_k<0\le\phi_{k-1}$. If $S\ge0$ at a point, (1) makes every function non-negative there, and the point is gas. If $S<0$, let $k$ be the smallest index with $\phi_k<0$. All later functions are negative too, so the sign changes once along the chain, and the point lies in layer $k$ and no other. The number of negative functions identifies the material.

The update keeps the order. From $\phi_k\ge\phi_{k+1}$ follows $\max(\phi_k,S')\ge\max(\phi_{k+1},S')$, and each updated function is at least $S'$. Since solids are negative, a maximum intersects solids and a minimum unites them. Etching therefore cuts every buried layer back to what lies under the new surface. In deposition $S'\le S\le\phi_k$, so the buried functions stay unchanged and the added solid belongs to layer $N$. If the deposit is a new material, a copy of $S$ is first appended to the chain as its new top function.

The guards in the first part of (2) matter when $C$ carries noise. Take a mask 20 cells thick with a slot 20 cells wide, and a half-disc cavity etched below it to radius 12 and then 20, with uniform noise between $-1$ and $1$ cell added to $C$. If $C$ is accepted without the maximum, some gas cells beside edges that should stand still turn into solid. Some of them were open from the start, others were opened in the step before. In one such run 37 cells ended as deposit that nobody had deposited. With the maximum there were none.

## Memory, and when the maximum may wait

Let $S_m$ be the surface function after step $m$. Applying (2) repeatedly gives

$$\phi_k^{(n)}=\max\bigl(\phi_k^{(0)},S_1,\dots,S_n\bigr),\qquad k<N, \tag{3}$$

because a maximum of maxima is the maximum of all the arguments. The buried functions thus remember the deepest surface reached at each point.

In pure etching $S_m$ never decreases, and (3) reduces to $\max(\phi_k^{(0)},S_n)$. Buried interfaces do not drift, however many steps are taken, because a maximum selects a stored number and does no arithmetic on it. In this case the buried functions may even be updated once, at the end.

With redeposition they may not. Let the cavity above be etched to radius 20, refilled to 14 and etched again to 17. The half ring between 17 and 20 is now deposit. A single maximum taken at the end sees only the final surface and gives the refilled ring its old label. Against a history kept cell by cell, this mislabelled 188 cells, most of them in the ring and the rest at edges blurred by the noise, while updating after every step mislabelled none. The maximum must therefore be applied before each change from etching to deposition.

## Between the grid nodes

Linear or bilinear interpolation has weights $w_j\ge0$ that sum to one. Writing $I$ for interpolation,

$$I[\phi_k]-I[S]=\sum_j w_j(\phi_k-S)_j\ge0. \tag{4}$$

The same holds for any two neighbours in the chain, so the partition survives inside the cells. Interpolation with negative weights, such as cubic interpolation, does not give this guarantee.

Storing each body separately is different. Let $f$ be negative below a buried interface. The lower body is $A=\max(S,f)$ and the upper one $B=\max(S,-f)$. At the nodes they fit together. Between nodes

$$I[A]\ge\max(I[S],I[f]),\qquad I[B]\ge\max(I[S],-I[f]), \tag{5}$$

since a weighted mean of maxima is at least each of the two weighted means. Both bodies shrink, and a solid point with $I[S]<0$ can lie outside both. They cannot overlap, because $A+B\ge f-f=0$ at every node and hence $I[A]+I[B]\ge0$. A layer thinner than a cell can vanish along its whole length, and even between thick layers a gap can open where the interface meets the surface. For unit cells with $S=0.7(x-0.3)+0.6(z-0.4)$ and $f=z-0.4$, sampling the bilinear interpolants on a fine mesh gives a gap of about 0.4 cell areas.

In the nested form the lower body still shrinks by (5), but whatever it gives up inside $I[S]<0$ belongs to the layer above. In the example above, most of the gap lies above the interface and is now correctly given to the upper layer. Only about 0.06 cell areas below the interface remain as a mislabelled sliver near the junction. Under an overhang, a ledge of the lower material thinner than a cell can be mislabelled along its whole length. The solid is complete, while the position of the junction is still uncertain on the scale of a cell.

## The equation of motion

Let the surface recede into the solid at rate $R>0$ along its normal. The gradient of $S$ points towards the gas, so the surface velocity is $\mathbf v=-R\,\nabla S/|\nabla S|$. A point moving with the surface keeps $S=0$, hence $\partial_tS+\mathbf v\cdot\nabla S=0$ and

$$\partial_tS=R\,|\nabla S|. \tag{6}$$

For a vertical beam whose removal per unit horizontal area does not depend on surface slope, $\mathbf v=-R\hat{\mathbf z}$. Then $\partial_tS=R\,\partial_zS$ on surfaces that face upwards.

Etching carries information from the gas into the solid, that is, from larger to smaller $S$. The slope is therefore built from larger neighbours. With grid spacing $\Delta$,

$$a_x=\frac{\max(0,\,S_{\rm left}-S,\,S_{\rm right}-S)}{\Delta},\qquad G=\sqrt{a_x^2+a_z^2}, \tag{7}$$

with $a_z$ formed in the same way from the nodes above and below. For the vertical beam, $G=a_z$ on surfaces that face upwards. Below an overhang this choice would wrongly etch the underside as well.

## Dividing a time step among layers

Suppose the surface and all interfaces are single-valued heights, stored as $S=z-h(x,t)$ and $\phi_k=z-h_k(x)$. Where layer $k$ is exposed,

$$\phi_{k-1}-S=h-h_{k-1} \tag{8}$$

is the vertical thickness left in it. The difference does not depend on $z$, so all nodes of a column agree on the exposed material. Since $S$ rises at rate $R_kG$, the layer lasts for

$$\tau_k=\frac{\phi_{k-1}-S}{R_kG}. \tag{9}$$

If $\tau_k$ is shorter than the time step, the rest of the step passes to the next layer. One step for one node reads:

```
S = phi[N];  G = upwind slope of S
new = S;  left = dt
for k = N down to 2:
    gap = max(phi[k-1] - new, 0)
    if gap == 0:          used = 0
    else if R[k]*G == 0:  used = left
    else:                 used = min(left, gap/(R[k]*G))
    new  = new + R[k]*G*used
    left = left - used
new = new + R[1]*G*left
new = max(S, new)
for k = 1 to N-1:  phi[k] = max(phi[k], new)
phi[N] = new
```

All slopes are computed from the old $S$ before any node is changed. At the top and bottom of the grid, $S$ is continued linearly.

For vertical etching $G=1$, and the loop adds up thickness divided by rate. After any number of steps

$$t=\sum_k\frac{\text{thickness removed from layer }k}{R_k}, \tag{10}$$

up to rounding, even if a layer is thinner than a cell.

## Stability and accuracy

In a monotone scheme, raising any old value never lowers a new one. Two surface functions that start in order, above the same buried layers, then stay in order. At one node in pure etching, define $Q(S)$ by $dQ/dS=1/R(S)$, where $R(S)$ is the rate of the layer reached at the value $S$. The loop solves $Q(S')=Q(S)+G\,\Delta t$. Differentiating with respect to the node's own old value gives

$$\frac{\partial S'}{\partial S}=R(S')\left[\frac1{R(S)}-\frac{\Delta t}{\Delta}\,\frac{a_x+a_z}{G}\right], \tag{11}$$

because $\partial G/\partial S=-(a_x+a_z)/(\Delta\,G)$ when both slopes are active. Since $a_x+a_z\le\sqrt2\,G$, the bracket is non-negative if

$$R_{\max}\,\Delta t\le\Delta/\sqrt2 . \tag{12}$$

Larger neighbours can only increase $G$ and hence $S'$, so (12) suffices at interior nodes. In the top and bottom rows the linear continuation can break this property for a general $S$, so the surface should stay away from them. For single-valued heights the continuation is exact. For $S=z-h$ the slope $a_z=1$ is fixed. Only $a_x/G<1$ then enters, and $R_{\max}\Delta t\le\Delta$ is enough.

In isotropic etching the scheme has a discretization error. Take the initial surface $h=10\cos(2\pi x/100)$, a fast layer of rate 1 above $z=b=-25$, a slow layer of rate $R_s=0.25$ below it, and $t=45$, in arbitrary consistent units. An independent answer follows from least travel time. Let $T(x')$ be the time at which the front reaches the interface at $x'$. It equals the distance to the nearest point of the initial surface, because the fast rate is 1 and a detour through the slow layer cannot save time. No point of the interface is further than 35 from the surface, the depth below a crest, so the whole interface has been reached by $t=45$. From each entry point the front spreads as a circle of radius $R_s(t-T)$, and the profile is the envelope

$$h(x,t)=b-\max_{x'}\sqrt{R_s^2\,[t-T(x')]^2-(x-x')^2}, \tag{13}$$

taken over those $x'$ for which the root is real. With (13) evaluated on a fine set of points and $R_{\max}\Delta t$ close to $\Delta/2$, the largest height error of the scheme is 0.057 for $\Delta=2$ and 0.017 for $\Delta=0.5$. A fourfold refinement reduces it by a factor of about 3.4, close to first order.

## Worked example: a silicon film over an oxide step

Silicon carries a gate oxide $g=3$ nm thick for $x<0$. For $x\ge0$ the oxide is higher by a vertical step $H=60$ nm. A silicon film of thickness $F=100$ nm covers both sides conformally. A vertical chlorine-plasma etch removes silicon at 200 nm/min and oxide at 5 nm/min, a selectivity of 40. The grid spacing is 5 nm, wider than the gate oxide is thick.

Conformal deposition is a minimum over translated copies of the old function, since every point within $F$ of the old solid becomes solid. For single-valued heights it gives

$$h_{\rm new}(x)=\max_{x'}\left[h(x')+\sqrt{F^2-(x-x')^2}\right],\qquad |x-x'|\le F. \tag{14}$$

On the low side, the upper corner of the step determines the film surface near $x=0$. The vertical film thickness there is $H+\sqrt{F^2-x^2}$, as long as this exceeds $F$. It tends to $H+F=160$ nm at the step.

The flat film clears after $100/200=0.5$ min. At that moment a strip of silicon remains along the step. It is 59.97 nm high in the grid column at $x=-2.5$ nm, and its width is

$$\sqrt{F^2-(F-H)^2}=\sqrt{100^2-40^2}\ \text{nm}=91.65\ \text{nm}.$$

The grid shows 18 columns of residue, or 90 nm. Removing all of it takes $160/200=0.8$ min, or 48 s. During the 0.3 min of overetch the exposed gate oxide loses $5\times0.3=1.5$ nm, and 1.5 nm remains.

In general the overetch lasts $H/R_{\rm Si}$, and the gate oxide survives if $R_{\rm ox}H/R_{\rm Si}<g$, that is, if

$$\frac{R_{\rm Si}}{R_{\rm ox}}>\frac Hg=20. \tag{15}$$

The film thickness cancels, because it delays both sides equally. The condition assumes vertical removal and uniform rates.

A recipe with an oxide rate of 16 nm/min has a selectivity of 12.5 and violates (15). The oxide lasts $3/16=0.1875$ min. For the remaining 0.1125 min the substrate etches at the silicon rate and is gouged by $200\times0.1125=22.5$ nm. Oxide thinner than a cell thus decides whether a pit several cells deep appears.

The division of time steps is essential here. The run to 0.8 min takes 54 steps, each able to remove 2.963 nm of silicon. After 33 steps, 2.222 nm of flat film is left. If the next step uses the silicon rate throughout, it cuts 0.741 nm into the oxide. The 20 steps that follow remove another 1.481 nm at the oxide rate. The total loss is 2.222 nm instead of 1.500 nm, an error of 48 percent relative to the correct loss. Its agreement with the film left after 33 steps is a coincidence of these inputs.

## The example beside a real etch

Silicon rates of a few hundred nm/min and selectivities of some tens are rough but reasonable values for chlorine plasmas. The weakest assumption is that the rate at the foot of the step equals that on open ground. If removal is limited by radicals arriving from all directions, the wall hides part of the sky. The estimate below counts only radicals that come straight from the gas, as if the wall absorbed all those that hit it, and it treats the silicon surface beside the wall as horizontal. At distance $a$ from a long wall whose top is $d$ higher, the flux share is

$$V=\frac12\int_{-\pi/2}^{\beta}\cos\theta\,d\theta=\frac12\left(1+\frac{a}{\sqrt{a^2+d^2}}\right),\qquad \sin\beta=\frac{a}{\sqrt{a^2+d^2}}. \tag{16}$$

For $a=2.5$ nm and $d=60$ nm this is 0.52. Integrating the delay $(1/V-1)/R_{\rm Si}$ over the last 60 nm numerically gives 0.227 min. The open gate oxide loses a further 1.14 nm meanwhile, which leaves about 0.4 nm. In the limit $a\to0$, $V=1/2$ and the delay is $H/R_{\rm Si}=0.3$ min. The total loss is then 3 nm, the whole gate oxide. These figures are pessimistic, because the residue slopes away from the wall and a tilted surface collects more radicals per horizontal area than (16) allows. If the whole profile is evolved with removal proportional to the flux on the tilted surface, still with an absorbing wall, the strip clears at about 0.85 min and the open oxide loses about 1.75 nm in total. A selectivity of 40 is marginal only if sloped silicon gains nothing from its tilt. A wall that sends radicals back supplies some of them to the foot, which shortens the delay and leaves more oxide.

Other omissions are smaller or of a different kind:

- Ions with a transverse temperature of 0.05 eV and an energy of 100 eV deviate from the vertical by about $\arctan\sqrt{0.05/100}=1.3^\circ$ (root mean square over both transverse directions). Over 160 nm this is a sideways shift of 3.6 nm, or 2.5 nm if only the direction across the step is counted.
- A lateral rate of 3 percent of the vertical one removes 4.8 nm sideways in 0.8 min. Both lengths are small beside the 92 nm strip but comparable with the grid spacing.
- A site etching 5 percent slower needs $0.8/0.95-0.8=0.042$ min more, which costs 0.21 nm of oxide elsewhere.
- At 10 mTorr and 330 K, with an assumed collision diameter of 0.5 nm, the mean free path $k_BT/(\sqrt2\,\pi d_c^2p)$ is 3.1 mm. Gas collisions inside the feature are negligible.
- The remaining 1.5 nm of oxide is only about four SiO$_2$ spacings thick, for a density of 2.2 g/cm$^3$. Ions may alter the material to a depth of roughly 2 nm, more than is left. The continuum result is thus a thickness budget, not a prediction of oxide quality.

## Cost

For $M$ nodes, one step costs of order $NM$ operations and the memory holds $N$ arrays of $M$ numbers. In two dimensions $M\propto\Delta^{-2}$, and by (12) the number of steps grows as $\Delta^{-1}$, so a full-grid run costs of order $N\Delta^{-3}$. Dividing the time step adds one pass over the layers and no extra time steps.

## Failure modes

**Overhangs and the rate rule.** The ordering holds under overhangs, but (8) then loses its meaning as a thickness. Consider a fast layer being undercut beneath a slow one. A node at depth $d$ below their interface and distance $s$ ahead of the front has $\phi_k=-d$ and $S=-s$, if both are distances. For $s>d$ the comparison gives $S<\phi_k$, and the node is assigned to the slow layer although it lies in the fast one. If the upper layer is an inert mask, the node stalls. The rate should then be taken from the material at the nearest surface point and extended to the node.

**Single-valued heights.** The form $S=z-h$ cannot represent undercut at all. For isotropic etching it suits stacks whose rates decrease downwards, as in the case of (13), as long as no overhang forms.

**Touching bodies.** Two bodies in contact along $d=0$, with functions $d$ and $-d$, have the minimum $-|d|$. This vanishes on the contact, so points there count as gas. On a grid, nodes that lie on the contact form a false seam. The initial $S$ must be built from the outline of the whole solid.

**Redistancing.** Replacing $S$ by a signed distance destroys the relation (8) where the surface slopes, because (8) needs vertical distances. If the operation also shifts the surface into the solid by a fraction of a cell, the next maximum cuts the buried layers wherever they are exposed or covered by less than the shift, and by (3) the loss is permanent. Buried functions are best left alone.
